**Fano factor of a single oxide trap**

The program tests the result $F=(a^2+b^2)/(a+b)^2$ for a trap that is filled at total rate $a$ when empty and emptied at rate $b$ when full; $F$ is the low-frequency current noise divided by $2eI$, with $I$ the mean current. For four rate ratios it asserts that the full counting distribution, the integrated correlation of exits and the moments of the waiting time, all computed from the master equation, agree with the formulas. It also asserts $F=0.625$ for $a=3b$, and $37/49$ when $3b$ is the entrance rate for each of two spins. The tunnelling exponent in a linear barrier is checked against quadrature and against a numerical solution of the Schrödinger equation. For a 3 nm SiO$_2$ film at 5 MV/cm, with rough parameters and the same attempt rate of $10^{13}$ s$^{-1}$ assumed for both total rates, the output places the trap with $a=3b$ at about 1.34 nm from the gate, with a current of about 0.1 pA. This current is proportional to the assumed attempt rate and also depends strongly on the tunnelling mass, so it could be wrong by more than a factor of ten. Thermal return and direct tunnelling change $F$ by less than 0.004 with these parameters, though direct tunnelling would matter more at a lower attempt rate. A 0.05 nm shift of the trap or a lattice relaxation of 1 eV changes the rate ratio strongly, and $F$ then ranges from 0.50 to 0.97.

## Numerical check

```python
"""
Result under test: a trap holding at most one electron, filled at total rate a
when empty and emptied at rate b when full (both one-way), has the
low-frequency Fano factor F = S(0)/(2 e I) = (a^2 + b^2)/(a + b)^2,
which is 0.625 for a = 3 b.  S is the one-sided current noise, I the current.
Method: master equation for the occupancy and the number of counted electrons.
Example: Al / SiO2 / p-Si capacitor, gate negative, rough typical parameters.
Energies in eV from the gate Fermi level, lengths in nm from the gate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import expm_multiply
from scipy.special import digamma


def fano_formula(a, b):
    return (a * a + b * b) / (a + b) ** 2


def finite_time_formula(a, b, t):
    g = a + b
    return 1 - 2 * a * b / g**2 * (1 - (1 - np.exp(-g * t)) / (g * t))


def generator(a, b):
    """Columns are the old state, rows the new one; order: empty, full."""
    return np.array([[-a, b], [a, -b]], dtype=float)


def exit_jumps(b):
    return np.array([[0.0, b], [0.0, 0.0]])


def stationary(W):
    n = len(W)
    scale = np.abs(W).max()
    A = np.vstack([W / scale, np.ones(n)])
    return np.linalg.lstsq(A, np.r_[np.zeros(n), 1.0], rcond=None)[0]


def master_fano(W, J):
    """Long-time variance/mean of jumps J for any generator W."""
    scale = np.abs(W).max()
    W, J = W / scale, J / scale
    p = stationary(W)
    mean = (J @ p).sum()
    A = np.vstack([W, np.ones(len(W))])
    rhs = np.r_[mean * p - J @ p, 0.0]
    q = np.linalg.lstsq(A, rhs, rcond=None)[0]
    return 1 + 2 * (J @ q).sum() / mean


def counted_distribution(a, b, J, t, nmax=150):
    """Mean and variance from the full distribution of the count."""
    W = generator(a, b)
    shift = diags([np.ones(nmax)], [-1], shape=(nmax + 1, nmax + 1))
    K = kron(identity(nmax + 1), csr_matrix(W - J))
    K = (K + kron(shift, csr_matrix(J))).tocsr()
    start = np.zeros(2 * (nmax + 1))
    start[:2] = stationary(W)
    prob = expm_multiply(K * t, start).reshape(-1, 2).sum(axis=1)
    assert abs(prob.sum() - 1) < 1e-9
    n = np.arange(nmax + 1)
    mean = n @ prob
    return mean, (n - mean) ** 2 @ prob


# Counting, correlation and waiting-time tests, several rate ratios
for a, b in [(3.0, 1.0), (1.0, 3.0), (1.0, 1.0), (8.0, 1.0)]:
    W, J = generator(a, b), exit_jumps(b)
    p_full = stationary(W)[1]
    assert abs(p_full - a / (a + b)) < 1e-10
    assert abs(min(np.linalg.eigvals(W).real) + a + b) < 1e-10
    entrance = np.array([[0.0, 0.0], [a, 0.0]])
    for t in (0.7, 20.0):
        for jumps in (J, entrance):
            mean, var = counted_distribution(a, b, jumps, t)
            assert abs(mean - a * b / (a + b) * t) < 1e-7
            assert abs(var / mean - finite_time_formula(a, b, t)) < 1e-6
    # After an exit the trap is empty: correlation of later exits
    corr = quad(lambda s: b * (expm(W * s)[1, 0] - p_full),
                0, 40 / (a + b), epsabs=1e-10)[0]
    assert abs(1 + 2 * corr - fano_formula(a, b)) < 1e-7
    # Time between exits, from evolution without any exit
    moments = [quad(lambda s: s**k * b * expm((W - J) * s)[1, 0],
                    0, 45 / min(a, b), epsabs=1e-9, limit=200)[0]
               for k in (0, 1, 2)]
    assert abs(moments[0] - 1) < 1e-7
    assert abs(moments[1] - (1 / a + 1 / b)) < 1e-7
    wait_var = moments[2] - moments[1] ** 2
    assert abs(wait_var - (1 / a**2 + 1 / b**2)) < 1e-6
    assert abs(wait_var / moments[1] ** 2 - fano_formula(a, b)) < 1e-6
    assert abs(master_fano(W, J) - fano_formula(a, b)) < 1e-9

F3 = master_fano(generator(3, 1), exit_jumps(1))
assert abs(F3 - 0.625) < 1e-9
mean20, var20 = counted_distribution(3.0, 1.0, exit_jumps(1.0), 20.0)

# Two spin states, each filled at 3 b, never both filled
W_spin = np.array([[-6.0, 1, 1], [3, -1, 0], [3, 0, -1]])
J_spin = np.array([[0.0, 1, 1], [0, 0, 0], [0, 0, 0]])
F_spin = master_fano(W_spin, J_spin)
assert abs(F_spin - 37 / 49) < 1e-9

# Example parameters (rough typical values)
thickness = 3.0          # nm
field_MV_cm = 5.0
field = field_MV_cm / 10  # V/nm
gate_barrier = 3.2       # eV
si_offset = 3.1          # eV
mass = 0.4               # free-electron masses
attempt = 1e13           # 1/s
level = -0.2             # eV
temperature = 300.0      # K
side = 50.0              # nm
relaxation = 1.0         # eV
eps_optical = 2.1
shift_nm = 0.05
other_mass = 0.5
kT = const.k * temperature / const.e
si_edge = gate_barrier - field * thickness - si_offset
assert si_edge < level - relaxation < level < 0


def wave_factor(m):
    """kappa = wave_factor * sqrt(barrier in eV), in 1/nm."""
    return np.sqrt(2 * m * const.m_e * const.e) / const.hbar * 1e-9


def barrier(z, energy):
    return gate_barrier - field * z - energy


def action(z1, z2, energy, m=mass):
    u1, u2 = barrier(z1, energy), barrier(z2, energy)
    return 4 * wave_factor(m) / (3 * field) * (u1**1.5 - u2**1.5)


def ratio(x, e_in=level, e_out=level, m=mass):
    return np.exp(action(x, thickness, e_out, m) - action(0, x, e_in, m))


x_trap = brentq(lambda x: ratio(x) - 3, 0.5, 2.5)
depth = barrier(x_trap, level)
A_in = action(0, x_trap, level)
A_out = action(x_trap, thickness, level)

# Exponent against quadrature and the Schroedinger equation
k0 = wave_factor(mass)
for z1, z2, A in [(0, x_trap, A_in), (x_trap, thickness, A_out)]:
    direct = quad(lambda z: 2 * k0 * np.sqrt(barrier(z, level)), z1, z2)[0]
    assert abs(direct - A) < 1e-8
    u1, u2 = barrier(z1, level), barrier(z2, level)
    slope = k0 * np.sqrt(u1) + field / (4 * u1)
    sol = solve_ivp(lambda z, y: [y[1], k0**2 * barrier(z, level) * y[0]],
                    (z1, z2), [1.0, slope], rtol=1e-9, atol=1e-10)
    growth = 2 * np.log(sol.y[0, -1])
    assert abs(growth - A - 0.5 * np.log(u1 / u2)) < 0.02

rate_in, rate_out = attempt * np.exp(-A_in), attempt * np.exp(-A_out)
total = rate_in + rate_out
W_ex, J_ex = generator(rate_in, rate_out), exit_jumps(rate_out)
electron_rate = (J_ex @ stationary(W_ex)).sum()
assert abs(electron_rate / (rate_in * rate_out / total) - 1) < 1e-9
F_ex = master_fano(W_ex, J_ex)
assert abs(F_ex - 0.625) < 1e-8
current = const.e * electron_rate
noise = 2 * const.e * current * F_ex

# Thermal return of the trapped electron to the gate
gate_empty = 1 / (1 + np.exp(-level / kT))
W_back = generator(rate_in * (1 - gate_empty),
                   rate_out + rate_in * gate_empty)
F_back = master_fano(W_back, exit_jumps(rate_out))

# Direct tunnelling, assumed Poissonian and independent of the trap


def direct_integrand(energy):
    supply = kT * np.logaddexp(0, -energy / kT)
    return supply * np.exp(-action(0, thickness, energy))


integral = quad(direct_integrand, si_edge, 1.0, epsabs=0, epsrel=1e-8,
                points=[0.0], limit=200)[0]
prefactor = const.m_e * const.e / (2 * np.pi**2 * const.hbar**3)
J_direct = prefactor * integral * const.e**2
I_direct = J_direct * (side * 1e-9) ** 2
F_direct = master_fano(W_ex, J_ex + np.eye(2) * I_direct / const.e)
mixed = (F_ex * current + I_direct) / (current + I_direct)
assert abs(F_direct - mixed) < 1e-8


# Image-force lowering between two metal plates (the silicon is not a metal),
# level energy held fixed
def image_action(z1, z2, n=40000):
    z = z1 + (np.arange(n) + 0.5) * (z2 - z1) / n
    unit = const.e / (16 * np.pi * const.epsilon_0 * eps_optical
                      * thickness * 1e-9)
    s = z / thickness
    lowering = -unit * (digamma(s) + digamma(1 - s) + 2 * np.euler_gamma)
    u = np.clip(barrier(z, level) - lowering, 0, None)
    return 2 * k0 * np.sqrt(u).sum() * (z2 - z1) / n


r_image = np.exp(image_action(x_trap, thickness) - image_action(0, x_trap))
r_mass = ratio(x_trap, m=other_mass)


def moved_ratio(dx):
    x = x_trap + dx
    energy = gate_barrier - field * x - depth
    return ratio(x, energy, energy)


r_near, r_far = moved_ratio(-shift_nm), moved_ratio(shift_nm)
r_relax = ratio(x_trap, level, level - relaxation)
x_relax = brentq(lambda x: ratio(x, level, level - relaxation) - 3, 0.5, 2.5)


def F_of_ratio(r):
    return master_fano(generator(r, 1), exit_jumps(1))


print("GENERAL RESULTS (a entrance, b exit)")
print(f"F at a/b = 3: {F3:.6f}")
print(f"F at a/b = 1/3: {F_of_ratio(1 / 3):.6f}")
print(f"F at a/b = 1: {F_of_ratio(1):.6f}")
print(f"F at a/b = 100: {F_of_ratio(100):.4f}")
print(f"F if 3b is the rate per spin: {F_spin:.4f}")
print(f"a/b = 3, time 20/b: mean count {mean20:.3f}")
print(f"a/b = 3, time 20/b: variance {var20:.3f}")
print(f"a/b = 3, time 20/b: variance/mean {var20 / mean20:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"oxide thickness: {thickness:.1f} nm")
print(f"oxide field: {field_MV_cm:.1f} MV/cm")
print(f"oxide voltage: {field * thickness:.2f} V")
print(f"gate barrier: {gate_barrier:.1f} eV")
print(f"silicon band offset: {si_offset:.1f} eV")
print(f"tunnelling mass: {mass:.1f} electron masses")
print(f"attempt rate: {attempt:.0e} 1/s")
print(f"trap level from gate Fermi level: {level:.1f} eV")
print(f"Si band edge from gate Fermi level: {si_edge:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"trap distance from gate: {x_trap:.3f} nm")
print(f"trap depth below oxide band: {depth:.3f} eV")
print(f"entrance exponent: {A_in:.3f}")
print(f"exit exponent: {A_out:.3f}")
print(f"entrance rate: {rate_in:.3e} 1/s")
print(f"exit rate: {rate_out:.3e} 1/s")
print(f"mean occupancy: {stationary(W_ex)[1]:.4f}")
print(f"electrons passed: {electron_rate:.3e} 1/s")
print(f"trap current: {current * 1e15:.2f} fA")
print(f"Fano factor: {F_ex:.6f}")
print(f"noise S(0): {noise:.3e} A^2/Hz")
print(f"Poisson noise 2eI: {2 * const.e * current:.3e} A^2/Hz")
print(f"corner frequency: {total / (2 * np.pi):.3e} Hz")
print("NEGLECTED EFFECTS")
print(f"thermal energy: {kT:.5f} eV")
print(f"level width: {const.hbar * total / const.e:.2e} eV")
print(f"empty fraction of gate states: {gate_empty:.2e}")
print(f"F with thermal return: {F_back:.6f}")
print(f"capacitor side: {side:.0f} nm")
print(f"direct current density: {J_direct * 1e-4:.2e} A/cm2")
print(f"direct current: {I_direct * 1e15:.3f} fA")
print(f"F with direct current: {F_direct:.4f}")
print(f"image force, two metal plates (permittivity {eps_optical}): "
      f"a/b {r_image:.3f}, F {F_of_ratio(r_image):.4f}")
print(f"mass {other_mass}: a/b {r_mass:.3f}, F {F_of_ratio(r_mass):.4f}")
print(f"trap {shift_nm} nm nearer gate: "
      f"a/b {r_near:.3f}, F {F_of_ratio(r_near):.4f}")
print(f"trap {shift_nm} nm farther from gate: "
      f"a/b {r_far:.3f}, F {F_of_ratio(r_far):.4f}")
print(f"relaxation {relaxation:.1f} eV: "
      f"a/b {r_relax:.1f}, F {F_of_ratio(r_relax):.4f}")
print(f"relaxed trap with a/b = 3: {x_relax:.3f} nm from gate")
print("no test failed")
```

Printed output:

```
GENERAL RESULTS (a entrance, b exit)
F at a/b = 3: 0.625000
F at a/b = 1/3: 0.625000
F at a/b = 1: 0.500000
F at a/b = 100: 0.9804
F if 3b is the rate per spin: 0.7551
a/b = 3, time 20/b: mean count 15.000
a/b = 3, time 20/b: variance 9.445
a/b = 3, time 20/b: variance/mean 0.6297
EXAMPLE INPUTS (rough typical values)
oxide thickness: 3.0 nm
oxide field: 5.0 MV/cm
oxide voltage: 1.50 V
gate barrier: 3.2 eV
silicon band offset: 3.1 eV
tunnelling mass: 0.4 electron masses
attempt rate: 1e+13 1/s
trap level from gate Fermi level: -0.2 eV
Si band edge from gate Fermi level: -1.40 eV
temperature: 300 K
EXAMPLE RESULTS
trap distance from gate: 1.342 nm
trap depth below oxide band: 2.729 eV
entrance exponent: 15.221
exit exponent: 16.320
entrance rate: 2.453e+06 1/s
exit rate: 8.175e+05 1/s
mean occupancy: 0.7500
electrons passed: 6.132e+05 1/s
trap current: 98.24 fA
Fano factor: 0.625000
noise S(0): 1.967e-32 A^2/Hz
Poisson noise 2eI: 3.148e-32 A^2/Hz
corner frequency: 5.205e+05 Hz
NEGLECTED EFFECTS
thermal energy: 0.02585 eV
level width: 2.15e-09 eV
empty fraction of gate states: 4.36e-04
F with thermal return: 0.625164
capacitor side: 50 nm
direct current density: 3.22e-05 A/cm2
direct current: 0.805 fA
F with direct current: 0.6280
image force, two metal plates (permittivity 2.1): a/b 2.146, F 0.5663
mass 0.5: a/b 3.415, F 0.6496
trap 0.05 nm nearer gate: a/b 8.501, F 0.8116
trap 0.05 nm farther from gate: a/b 1.053, F 0.5003
relaxation 1.0 eV: a/b 75.3, F 0.9741
relaxed trap with a/b = 3: 1.482 nm from gate
no test failed
```
